# Hop Length from the High-Field Slope of a Trap-Hopping Current

## Problem

The leakage current density $J$ through the high-k layer of a gate stack is measured at $T=300$ K. Between 1.5 and 2.0 MV/cm a plot of $\ln J$ against the field $F$ is nearly straight, with slope

$$
s=\frac{d(\ln J)}{dF}=1.93\ \text{cm/MV}.
$$

Assume that electrons hop between neighbouring, equivalent traps, and that the energy barrier between two traps has its maximum midway between them. What is the hop length $a$?

Here $F$ is the magnitude of the field inside the high-k layer, $e>0$ is the elementary charge, and $a$ is measured along the field. The product $eFa$ is an energy. With $F$ in V/cm and $a$ in cm, its value in eV is the number $Fa$.

## A tempting solution

An electron that hops a distance $a$ along the electric force gains the energy $eFa$. The field therefore lowers the barrier from $W$ to $W-eFa$, and the hopping rate grows as

$$
\exp\left(-\frac{W-eFa}{kT}\right).
$$

If $J$ follows this rate, then $\ln J=\text{const}+eFa/kT$, so that $s=ea/kT$ and

$$
a=\frac{kTs}{e}=0.02585\ \text{V}\times1.93\times10^{-6}\ \text{cm/V}
=4.99\times10^{-8}\ \text{cm},
$$

or about 0.50 nm.

## Where it fails

The first sentence is right: the whole hop releases $eFa$. The second does not follow from it. A thermally activated rate depends on the energy needed to reach the top of the barrier, and the field's work beyond the top comes too late to help. With the top midway, the electron has moved only $a/2$ when it gets there, so the field has supplied $eFa/2$.

The return hop gives a second way to see the fault. The two traps differ in energy by $eFa$, so detailed balance requires the forward and backward rates $k_+$ and $k_-$ to satisfy

$$
\frac{k_+}{k_-}=\exp\left(\frac{eFa}{kT}\right).
$$

If the forward barrier is $W-eFa$, the backward barrier must then be $W$, unchanged by the field. That puts the maximum at the far trap, contrary to the problem. If one tries to restore the symmetry by giving the backward hop the barrier $W+eFa$, the ratio becomes $\exp(2eFa/kT)$, which violates detailed balance.

## The right solution

**Barriers.** Let $x$ increase along the force on the electron, with traps at $x=0$ and $x=a$. Without a field, both traps have energy zero and the barrier has height $W$ at $x=ga$, where $0<g<1$. Keeping $g$ general shows what the midway assumption contributes. The field adds $-eFx$ to the energy, and the maximum is assumed to stay where it is. The energies are then

$$
U(0)=0,\qquad U(ga)=W-geFa,\qquad U(a)=-eFa.
$$

Each barrier is the energy at the top minus the energy of the starting trap:

$$
B_+=U(ga)-U(0)=W-geFa,
$$

$$
B_-=U(ga)-U(a)=W+(1-g)eFa.
$$

Their difference is $B_--B_+=eFa$, as detailed balance requires.

**Current.** Let $n$ be the density of hopping electrons, few enough that the target trap is normally empty and that their charge leaves the field nearly uniform, and let $\nu$ be the attempt rate. Both are assumed independent of field. A plane of traps of thickness $a$ holds $na$ electrons per unit area, so the net current density is

$$
J=e(na)(k_+-k_-),\qquad k_\pm=\nu\exp(-B_\pm/kT).
$$

With the abbreviation $f=eFa/kT$, this becomes

$$
J=ena\nu e^{-W/kT}\left[e^{gf}-e^{-(1-g)f}\right].
$$

For $g=1/2$ the bracket is $e^{f/2}-e^{-f/2}=2\sinh(f/2)$.

**Slope.** Taking $e^{gf}$ out of the bracket leaves $e^{gf}(1-e^{-f})$, whose logarithm is $gf+\ln(1-e^{-f})$. Its derivative with respect to $f$ is

$$
g+\frac{e^{-f}}{1-e^{-f}}=g+\frac{1}{e^f-1}.
$$

Since $df/dF=ea/kT$,

$$
s=\frac{ea}{kT}\left[g+\frac{1}{e^f-1}\right].
$$

For the midway barrier,

$$
\frac12+\frac1{e^f-1}=\frac{e^f+1}{2(e^f-1)}
=\frac12\coth\frac f2,
$$

and therefore

$$
s=\frac{ea}{2kT}\coth\left(\frac{eFa}{2kT}\right).
$$

**High field.** When $eFa$ is well above $2kT$, backward hops are rare and the hyperbolic cotangent is close to one. Then

$$
s\simeq\frac{ea}{2kT},\qquad a\simeq\frac{2kTs}{e}.
$$

The numbers give

$$
a=2\times0.02585\ \text{V}\times1.93\times10^{-6}\ \text{cm/V}
=9.98\times10^{-8}\ \text{cm}=0.998\ \text{nm}.
$$

The hop length is about 1.0 nm, twice the tempting answer.

For general $g$ the same limit gives $ga=kTs/e=0.499$ nm. The high-field slope measures the distance from the starting trap to the barrier top. The midway assumption turns that distance into a hop length, and the slope alone cannot test it.

## Was the field high enough?

Define $y=eFa/2kT$. Multiplying the midway slope formula by $F$ gives

$$
sF=y\coth y.
$$

At small $y$, $\coth y\simeq1/y$ and $sF\to1$. This is Ohm's law: if $J\propto F$, then $s=1/F$ whatever the hop length. A slope measured in that regime says nothing about $a$. The derivative of the right-hand side is

$$
\frac{d}{dy}(y\coth y)=\coth y-\frac{y}{\sinh^2y}
=\frac{\tfrac12\sinh2y-y}{\sinh^2y},
$$

which is positive for $y>0$ because $\sinh2y>2y$. Each value $sF>1$ therefore fixes one positive $y$, and with it one hop length.

At the lower end of the window, $sF=2.895$. For large $y$, $\coth y\simeq1+2e^{-2y}$. Putting $y\simeq2.895$ in the small term gives a correction of $2e^{-5.79}\simeq0.006$. The hop length falls by about 0.6%, from 0.998 to 0.992 nm, in agreement with the numerical solution. Treating 1.93 cm/MV as the local slope at 1.75 and 2.00 MV/cm gives 0.996 and 0.997 nm. Back hops are therefore a minor correction throughout the window.

The rate equations for a packet of electrons on a chain of traps provide a test that does not use the slope formula. With $a=0.998$ nm and a midway barrier, the computed drift velocity rises by a factor of 2.632 between 1.5 and 2.0 MV/cm. The two-point slope is $\ln(2.632)/0.5=1.935$ cm/MV, from which the high-field formula returns 1.001 nm. This is 0.3% above the value put in.

The assumption of constant $n$ matters more. If $n$ varied with field, $d(\ln n)/dF$ would add directly to $s$. A density proportional to $F$, for instance, would contribute $1/F$. At 1.75 MV/cm, where $sF=3.377$, that is a fraction $1/3.377\simeq0.30$ of the measured slope.

## What kind of barrier can this be?

It is natural to picture the electron climbing over a fixed hill in space. Consider such a hill with straight sides, 0.5 eV high and 0.998 nm wide, tilted by a field of 1.75 MV/cm. For an electron with a tunnelling mass of 0.2 electron masses, the semiclassical tunnelling factor is about 0.19. The thermal factor for climbing is

$$
\exp\left(-\frac{0.5-0.1746/2}{0.02585}\right)\simeq1.2\times10^{-7}.
$$

The tunnelling estimate is crude for so transparent a barrier, but the gap is about six orders of magnitude. With these parameters the hill hardly confines the electron at all: at zero field a periodic chain of such hills has a lowest band running from about 0.25 to 2.0 eV, with no localized trap states. Climbing cannot account for an activated current.

A barrier can instead come from the lattice. The atoms around an occupied trap relax, and the electron tunnels when a thermal distortion brings the two trap levels into line. Let $q$ describe the distortion, with $q=0$ the relaxed lattice for the electron on the first trap and $q=1$ that for the second. For equal parabolas, with $L$ the reorganization energy and $\Delta=eFa$,

$$
E_1=Lq^2,\qquad E_2=L(q-1)^2-\Delta.
$$

Setting $E_1=E_2$ cancels $Lq^2$ and leaves $0=-2Lq+L-\Delta$, so the crossing lies at

$$
q_*=\frac12-\frac{\Delta}{2L}.
$$

The forward barrier is the energy there:

$$
B_+=Lq_*^2=\frac{(L-\Delta)^2}{4L}
=\frac L4-\frac\Delta2+\frac{\Delta^2}{4L}.
$$

The zero-field barrier is $W=L/4$, and the term linear in field is again $-eFa/2$. "Midway" now refers to the path of the lattice distortion, and it holds at zero field. As the field rises, the crossing moves towards the starting configuration.

The backward hop starts from energy $-\Delta$, so $B_-=B_++\Delta=(L+\Delta)^2/4L$. If the tunnelling strength does not depend on field and the lattice can be treated classically, the difference of the two rates gives

$$
J\propto\exp\left(-\frac{\Delta^2}{4LkT}\right)
\sinh\left(\frac{\Delta}{2kT}\right).
$$

In $\ln J$ the first factor contributes $-(eFa)^2/4LkT$, whose field derivative is $-(ea)^2F/2LkT$. Adding the derivative of $\ln\sinh$ gives

$$
s=\frac{ea}{2kT}\left[\coth\left(\frac{eFa}{2kT}\right)
-\frac{eFa}{L}\right].
$$

Take $W=0.5$ eV, so $L=2$ eV. At 1.75 MV/cm and $a=0.998$ nm, $eFa=0.1746$ eV and the crossing lies at 0.456 of the path. The predicted slope is 1.77 cm/MV, below the measured 1.93. Solving for the hop length that restores 1.93 cm/MV gives 1.10 nm, about 11% above the simple result. The simple formula is the limit $2kT\ll eFa\ll L$ of this model, so a field can be too high for it as well as too low.

## Are nearest neighbours enough?

A hop over $j$ spacings gains $j\Delta$ from the field and carries the charge $j$ times as far, but the electron must tunnel farther. For a trap level $D=1.5$ eV below the conduction band at the moment of the hop, measured midway between the two traps, and $m$ equal to 0.2 electron masses, the wave function decays at the rate $\kappa=\sqrt{2mD}/\hbar=2.81$ nm$^{-1}$. If the rate follows the square of this exponential tail alone, as for one-dimensional states that are weakly coupled, each extra spacing multiplies the rate by

$$
e^{-2\kappa a}=e^{-5.60}\simeq0.0037.
$$

For a double hop, $\Delta$ is replaced by $2\Delta$ in the lattice barrier, which is then lower than that of a single hop by

$$
\frac{(L-\Delta)^2-(L-2\Delta)^2}{4L}
=\frac{2L\Delta-3\Delta^2}{4L}
=\frac\Delta2-\frac{3\Delta^2}{4L}\simeq0.076\ \text{eV}.
$$

This raises the rate by $\exp(0.076/0.02585)\simeq19$. Including the doubled distance, double hops carry about $2\times0.0037\times19\simeq0.14$ of the single-hop current.

Summing hops of up to six spacings along a straight line, with the same $L$ for all, gives longer hops 13% of the total current at 1.75 MV/cm. Their current grows faster with field, so at fixed $a=0.998$ nm the slope rises from 1.77 to 1.96 cm/MV. In this estimate the moving crossing and the longer hops nearly cancel, but the estimate overstates the longer hops. A trap state in three dimensions falls as $e^{-\kappa r}/r$, which adds a factor $1/j^2$ to the rate of a hop over $j$ spacings. The double-hop factor is then 0.0009 instead of 0.0037, longer hops carry 3.5% of the current, and the slope is 1.82 cm/MV, so the cancellation is only partial. The coupling between neighbouring traps is also large, about 0.065 eV for point-like traps and more for wider ones, so the nearest hop is close to adiabatic and its rate no longer scales as the squared coupling. The result depends on $W$, $D$, $m$ and $a$, and on how the traps are arranged: in a cubic array, hops with a sideways component raise the share of longer hops further, and the slope at fixed $a$ with it.

## Reading the result for a gate stack

The parameters above are rough values for an HfO$_2$-like layer. One nanometre is a plausible atomic-scale distance, but a cubic array of traps with that spacing has a density of $1.0\times10^{21}$ cm$^{-3}$. This is high for a gate-quality film; in the same cubic arrangement, a density of $10^{20}$ cm$^{-3}$ would put the traps 2.15 nm apart. Randomly placed traps would include many closer pairs, but then there is no single hop length. A 5 nm film also holds only about five such hops, so the contacts may influence the current, which the uniform chain leaves out. A real stack can also break the assumption that $F$ is the field in the high-k layer, because a thin SiO$_2$ layer may lie beneath it. Take 5 nm of high-k with permittivity 20 on 1 nm of SiO$_2$ with permittivity 3.9. Without charge at the interface, $\varepsilon F$ is the same in both layers, so the SiO$_2$ field is $20/3.9$ times the high-k field. The ratio of the high-k field to the average field, meaning the dielectric voltage divided by total thickness, is

$$
\frac{5+1}{5+1\times20/3.9}=0.592.
$$

If the quoted slope had been taken against the average field, the slope against the high-k field would be larger by the factor $1/0.592$, and the midway formula would give 1.68 nm instead of 0.998 nm. At a true high-k field of 2.0 MV/cm the SiO$_2$ field is 10.3 MV/cm, a drop of about 1 V across the layer. That is near the breakdown field of thicker SiO$_2$ films, although a layer of 1 nm may withstand more. Breakdown there would change how the voltage divides between the layers, and the slope could no longer be read against the assumed high-k field.

Temperature enters in direct proportion: an error of 10 K at 300 K changes the inferred length by 0.033 nm, or 3.3%. Measuring the slope at several temperatures is a useful further check. In the high-field midway model with fixed $a$, the product $sT$ should stay constant. A clear drift would count against the model, while a constant product would support it without proving that the barrier is midway.

Under the stated assumptions the answer is $a\simeq1.0$ nm. The lattice correction estimated at 1.75 MV/cm is about 11% for a classical lattice with $L=2$ eV, and larger at the same $L$ if the phonon energies are well above $kT$, so even the second digit is uncertain. Relaxing the other assumptions can matter more: a carrier density proportional to $F$ would lower the length inferred at 1.75 MV/cm by about 30%, and correcting a slope that had been taken against the average field would raise it by about 70% in the example above. The computed values are collected in the numerical output below.

## Values computed for the example and the checks

```
temperature: 300 K
thermal energy kT: 0.02585 eV
given slope: 1.93 cm/MV
hop length, high-field midway model: 0.998 nm
same hop length: 9.979e-08 cm
hop length if full eFa lowers barrier: 0.499 nm
at field 1.50 MV/cm:
  energy drop eFa: 0.1497 eV
  slope times field: 2.895 (no unit)
  hop length with back hops: 0.992 nm
at field 1.75 MV/cm:
  energy drop eFa: 0.1746 eV
  slope times field: 3.377 (no unit)
  hop length with back hops: 0.996 nm
at field 2.00 MV/cm:
  energy drop eFa: 0.1996 eV
  slope times field: 3.860 (no unit)
  hop length with back hops: 0.997 nm
simulated current ratio over window: 2.632
hop length from those two currents: 1.001 nm
lattice barrier: 0.50 eV
reorganization energy: 2.00 eV
the next values are at the middle field
crossing position: 0.456 of path
lattice-model slope: 1.766 cm/MV
hop length, lattice model: 1.103 nm
rigid barrier, tunnelling factor: 1.89e-01
rigid barrier, climbing factor: 1.17e-07
trap depth: 1.50 eV
tunnelling mass: 0.20 electron masses
wave decay constant: 2.806 1/nm
current share of longer hops: 13.1 %
slope with longer hops: 1.963 cm/MV
hop-length change for 10 K error: 0.033 nm
trap density for cubic spacing: 1.01e+21 cm^-3
cubic spacing at 1e20 cm^-3: 2.15 nm
high-k thickness: 5.0 nm, permittivity 20.0
SiO2 thickness: 1.0 nm, permittivity 3.9
SiO2 field at top of window: 10.26 MV/cm
high-k field / average field: 0.592
hop if slope used average field: 1.684 nm
```
